# Why an infinitely thin double-gated channel keeps a finite scale length: a numerical check

```python
# Result under test: in a symmetric double-gated channel the slowest potential
# disturbance decays as exp(-pi*x/lam), where
#   tan(pi*ti/lam) * tan(pi*ts/(2*lam)) = ei/es .
# For ts -> 0 at fixed ti, ei, es the scale length lam tends to 2*ti, not zero.
# ts, es: body thickness and relative permittivity; ti, ei: the same for each
# insulator. Lengths in nm, energies in eV, potentials in V unless stated.
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def element_matrices(thicknesses, eps_normal, eps_lateral, n):
    """Linear finite elements: stiffness (normal eps), mass (lateral eps)."""
    h = np.concatenate([np.full(n, t / n) for t in thicknesses])
    en = np.repeat(np.array(eps_normal, float), n)
    el = np.repeat(np.array(eps_lateral, float), n)
    nodes = np.concatenate([[0.0], np.cumsum(h)])
    size = len(nodes)
    stiff, mass = np.zeros((size, size)), np.zeros((size, size))
    for j in range(size - 1):
        s = slice(j, j + 2)
        stiff[s, s] += en[j] / h[j] * np.array([[1, -1], [-1, 1]])
        mass[s, s] += el[j] * h[j] / 6 * np.array([[2, 1], [1, 2]])
    return nodes, stiff, mass


def numerical_lengths(thicknesses, eps, eps_lateral=None, n=80):
    """Three largest scale lengths from the layered eigenvalue problem."""
    lateral = eps if eps_lateral is None else eps_lateral
    _, stiff, mass = element_matrices(thicknesses, eps, lateral, n)
    inverse_k2 = eigh(mass[1:-1, 1:-1], stiff[1:-1, 1:-1], eigvals_only=True)
    return np.pi * np.sqrt(inverse_k2[::-1][:3])


def tangent_length(ts, ti, es, ei):
    def mismatch(k):
        return (es * np.sin(k * ts / 2) * np.sin(k * ti)
                - ei * np.cos(k * ts / 2) * np.cos(k * ti))
    return np.pi / brentq(mismatch, 0.0, min(np.pi / (2 * ti), np.pi / ts))


def square_root_length(ts, ti, es, ei):
    return np.pi * np.sqrt(es * ts * ti / (2 * ei))


def drain_response(ts, ti, es, ei, length, nx, n=24):
    """Centre-line potential for 1 V on the drain, from the 2D Laplace equation."""
    y, ky, my = element_matrices([ti, ts, ti], [ei, es, ei], [ei, es, ei], n)
    x, kx, mx = element_matrices([length], [1], [1], nx)
    matrix = (sparse.kron(sparse.csr_matrix(kx), sparse.csr_matrix(my))
              + sparse.kron(sparse.csr_matrix(mx), sparse.csr_matrix(ky))).tocsr()
    half = ti + ts / 2
    u = np.zeros((len(x), len(y)))
    u[-1] = np.clip((half - np.abs(y - half)) / ti, 0, 1)
    free = np.zeros(u.shape, bool)
    free[1:-1, 1:-1] = True
    idx = np.flatnonzero(free.ravel())
    rhs = -(matrix @ u.ravel())[idx]
    flat = u.ravel().copy()
    flat[idx] = spsolve(matrix[idx][:, idx].tocsc(), rhs)
    return x, flat.reshape(u.shape)[:, len(y) // 2]


def mode_amplitude(ts, ti, es, ei, k):
    """Centre amplitude of the lowest mode in the drain boundary profile."""
    edge = np.cos(k * ts / 2) / np.sin(k * ti)
    body1 = quad(lambda y: np.cos(k * y), 0, ts / 2)[0]
    body2 = quad(lambda y: np.cos(k * y)**2, 0, ts / 2)[0]
    ins1 = quad(lambda z: edge * np.sin(k * z) * z / ti, 0, ti)[0]
    ins2 = quad(lambda z: (edge * np.sin(k * z))**2, 0, ti)[0]
    return (es * body1 + ei * ins1) / (es * body2 + ei * ins2)


def potential_minimum(k, length, a, c):
    return (np.sqrt(2 * a * c * np.cosh(k * length) - a * a - c * c)
            / np.sinh(k * length))


# Example inputs: rough typical values for a thin silicon / hafnium-oxide device
ts, ti, es, ei = 3.0, 3.0, 12.0, 20.0
length, v_source, v_drain = 18.0, 0.4, 0.6
lam = tangent_length(ts, ti, es, ei)
lam_sq = square_root_length(ts, ti, es, ei)
k = np.pi / lam

# Tangent equation against the eigenvalue problem; lower bound for every body
bodies = [10.0, 5.0, 3.0, 1.0, 0.3, 0.1, 0.01]
for body in bodies:
    for e_body, e_ins in [(es, ei), (12.0, 4.0)]:
        numeric = numerical_lengths([ti, body, ti], [e_ins, e_body, e_ins])[0]
        root = tangent_length(body, ti, e_body, e_ins)
        assert abs(numeric / root - 1) < 3e-4
        assert numeric > 2 * ti and numeric > body

# Thin-body limit, its slope, and the higher modes
thin = numerical_lengths([ti, 1e-3, ti], [ei, es, ei])
assert np.allclose(thin, [2 * ti, ti, 2 * ti / 3], rtol=2e-3)
for e_body, e_ins in [(12.0, 20.0), (12.0, 4.0)]:
    numeric = numerical_lengths([ti, 0.05, ti], [e_ins, e_body, e_ins], n=120)[0]
    assert abs((numeric - 2 * ti) / 0.05 / (e_body / e_ins) - 1) < 0.02

# Cause of the false zero: switch off only the insulator's lateral permittivity
no_lateral = numerical_lengths([ti, 0.01, ti], [ei, es, ei], [0, es, 0])[0]
sq_thin = square_root_length(0.01, ti, es, ei)
assert abs(no_lateral / sq_thin - 1) < 2e-3
# Square root is right for a body of very high relative permittivity
high = numerical_lengths([ti, ti, ti], [1.0, 1000.0, 1.0])[0]
assert abs(high / square_root_length(ti, ti, 1000.0, 1.0) - 1) < 2e-3

# Sheet of fixed polarizability: es*ts/ei held constant while ts vanishes
sheet = es * ts / ei
k_sheet = brentq(lambda q: q * sheet / 2 * np.sin(q * ti) - np.cos(q * ti),
                 0, np.pi / (2 * ti))
lam_sheet = np.pi / k_sheet
numeric = numerical_lengths([ti, 0.01, ti], [ei, sheet * ei / 0.01, ei])[0]
assert abs(numeric / lam_sheet - 1) < 2e-3 and lam_sheet > 1.05 * 2 * ti

# Decay rate in the full two-dimensional solution, for example and thin body
decay_lengths = []
for body in [ts, 0.05]:
    x, f = drain_response(body, ti, es, ei, 40.0, 200)
    fitted = np.pi * (x[120] - x[80]) / np.log(f[120] / f[80])
    assert abs(fitted / tangent_length(body, ti, es, ei) - 1) < 1.5e-3
    decay_lengths.append(fitted)

# Mode amplitude and barrier lowering against the two-dimensional solution
x, f = drain_response(ts, ti, es, ei, length, 180)
amp = mode_amplitude(ts, ti, es, ei, k)
mid = f[90]
assert abs(amp / (2 * np.cosh(k * length / 2)) / mid - 1) < 0.01
x_fine = np.linspace(0, length, 3601)


def profile(vd):
    return CubicSpline(x, v_source * f[::-1] + (v_source + vd) * f)(x_fine)


def lowering(k_value, amplitude, gate_length):
    a, c = amplitude * v_source, amplitude * (v_source + v_drain)
    return (potential_minimum(k_value, gate_length, a, c)
            - potential_minimum(k_value, gate_length, a, a))


phi = profile(v_drain)
drop_2d = phi.min() - profile(0.0).min()
drop_mode = lowering(k, amp, length)
drop_sq = lowering(np.pi / lam_sq, 1.0, length)
assert abs(drop_mode / drop_2d - 1) < 0.02
small = 0.01
assert abs((profile(small).min() - profile(0.0).min()) / small / mid - 1) < 0.02

# Same capacitance with a lower permittivity: square root sees no difference
ei_low = 3.9
ti_low = ti * ei_low / ei
lam_low = tangent_length(ts, ti_low, es, ei_low)
assert abs(numerical_lengths([ti_low, ts, ti_low],
                             [ei_low, es, ei_low])[0] / lam_low - 1) < 3e-4

# Sizes of neglected effects, from rough material inputs
kt = sc.k * 300 / sc.e
kt_hot = sc.k * 358 / sc.e
h2m = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
m_normal, m_transport = 0.92, 0.19
e_conf = h2m * (np.pi / ts)**2 / m_normal
step = 0.3
e_step = h2m * (np.pi / (ts - step))**2 / m_normal - e_conf
weight = quad(lambda y: 2 / ts * np.cos(np.pi * y / ts)**2 * np.cos(k * y),
              -ts / 2, ts / 2)[0]
lam_inter = numerical_lengths([ti, 0.5, ts, 0.5, ti],
                              [ei, ei_low, es, ei_low, ei])[0]
lam_eps = tangent_length(ts, ti, 10.0, ei)
doping = 2e20
w_source, w_drain = [np.sqrt(2 * es * sc.epsilon_0 * v / (sc.e * doping * 1e6))
                     * 1e9 for v in (v_source, v_source + v_drain)]
drop_depleted = lowering(k, amp, length + w_source + w_drain)
band = v_source - phi
top = band.max()
energies = (np.arange(400) + 0.5) * top / 400
dx = x_fine[1] - x_fine[0]
action = np.array([np.sum(np.sqrt(m_transport * np.maximum(band - e, 0) / h2m))
                   * dx for e in energies])
tunnel_ratio = np.sum(np.exp(-2 * action + (top - energies) / kt)) * top / 400 / kt
n_sheet = (2 * m_transport * sc.m_e * kt * sc.e / (np.pi * sc.hbar**2)
           * np.exp(-top / kt))
screening = (sc.e * n_sheet / (ts * 1e-9 * es * sc.epsilon_0 * kt)
             / (k * 1e9)**2)
field_edge = (v_source + v_drain) / ti * 10
n_on, ins_barrier, ins_mass = 1e13, 1.5, 0.2
ins_drop = sc.e * n_on * 1e4 / (2 * ei * sc.epsilon_0) * ti * 1e-9
trans = np.exp(-2 * ti * np.sqrt(ins_mass * (ins_barrier - ins_drop) / h2m))
gate_leak = 2 * sc.e * n_on * e_conf * sc.e / (np.pi * sc.hbar) * trans

print(f"body, insulator thickness: {ts:.1f}, {ti:.1f} nm")
print(f"body, insulator permittivity: {es:.1f}, {ei:.1f} (relative)")
print(f"gate length: {length:.1f} nm")
print(f"source level, drain bias: {v_source:.2f}, {v_drain:.2f} V")
print("t_s | exact | square root | 2t_i+(es/ei)t_s, all nm")
for body in bodies:
    print(f"{body:.2f} | {tangent_length(body, ti, es, ei):.3f} | "
          f"{square_root_length(body, ti, es, ei):.3f} | "
          f"{2 * ti + es / ei * body:.3f}")
print(f"example lambda: {lam:.3f} nm = {10 * lam:.2f} angstrom")
print(f"limit 2t_i: {2 * ti:.3f} nm = {20 * ti:.2f} angstrom")
print(f"1/e decay length, example: {lam / np.pi:.3f} nm")
print(f"1/e decay length, thin limit: {2 * ti / np.pi:.3f} nm")
print(f"2D-solution lambda, t_s=3 nm: {decay_lengths[0]:.3f} nm")
print(f"2D-solution lambda, t_s=0.05 nm: {decay_lengths[1]:.3f} nm")
print("numerical modes, t_s=0.001 nm: "
      + ", ".join(f"{v:.3f}" for v in thin) + " nm")
print(f"no lateral insulator field, t_s=0.01 nm: {no_lateral:.4f} nm")
print(f"square root at t_s=0.01 nm: {sq_thin:.4f} nm")
print(f"fixed sheet es*ts/ei={sheet:.2f} nm: lambda {lam_sheet:.3f} nm")
print(f"equal-capacitance insulator: {ti_low:.3f} nm, eps {ei_low:.1f}")
print(f"its exact lambda: {lam_low:.3f} nm")
print(f"its square-root lambda: "
      f"{square_root_length(ts, ti_low, es, ei_low):.3f} nm")
print(f"lowest-mode centre amplitude: {amp:.4f} (per unit drain potential)")
print(f"small-bias barrier response: {1000 * mid:.2f} mV/V")
print(f"barrier lowering, 2D solution: {1000 * drop_2d:.2f} meV")
print(f"barrier lowering, lowest mode: {1000 * drop_mode:.2f} meV")
print(f"barrier lowering, square root: {1000 * drop_sq:.2f} meV")
print(f"leakage factor at 300 K, 2D: {np.exp(drop_2d / kt):.2f}")
print(f"leakage factor at 300 K, square root: {np.exp(drop_sq / kt):.2f}")
print(f"leakage factor at 358 K, 2D: {np.exp(drop_2d / kt_hot):.2f}")
print(f"lambda with added 0.5 nm oxide layers: {lam_inter:.3f} nm")
print(f"lambda with body permittivity 10: {lam_eps:.3f} nm")
print(f"source/drain doping (rough): {doping:.1e} cm^-3")
print(f"source, drain depletion bound: {w_source:.2f}, {w_drain:.2f} nm")
print(f"lowering, same lengths added at zero drain bias too: {1000 * drop_depleted:.2f} meV")
print(f"masses normal, transport (rough): {m_normal}, {m_transport} m_e")
print(f"confinement energy: {1000 * e_conf:.1f} meV")
print(f"its rise for a {step:.1f} nm thinner body: {1000 * e_step:.1f} meV")
print(f"mode averaged over ground state / centre: {weight:.4f}")
print(f"barrier top above source edge: {top:.3f} eV = {top / kt:.1f} kT")
print(f"source-drain tunnel / thermal current (WKB): {tunnel_ratio:.3f}")
print(f"mobile sheet density at barrier, lower bound (E_F at source edge): {n_sheet * 1e-4:.2e} cm^-2")
print(f"mobile screening / k^2 there, lower bound (same E_F): {screening:.1e}")
print(f"gate-drain edge field: {field_edge:.2f} MV/cm (breakdown rough 5)")
print(f"on-state density (rough): {n_on:.0e} cm^-2")
print(f"insulator barrier, mass (rough): {ins_barrier} eV, {ins_mass} m_e")
print(f"on-state gate leakage (WKB, rough): {gate_leak:.1e} A/cm^2")
print("tests ok")
```

Running it gives:

```
body, insulator thickness: 3.0, 3.0 nm
body, insulator permittivity: 12.0, 20.0 (relative)
gate length: 18.0 nm
source level, drain bias: 0.40, 0.60 V
t_s | exact | square root | 2t_i+(es/ei)t_s, all nm
10.00 | 13.979 | 9.425 | 12.000
5.00 | 9.494 | 6.664 | 9.000
3.00 | 7.944 | 5.162 | 7.800
1.00 | 6.607 | 2.980 | 6.600
0.30 | 6.180 | 1.632 | 6.180
0.10 | 6.060 | 0.942 | 6.060
0.01 | 6.006 | 0.298 | 6.006
example lambda: 7.944 nm = 79.44 angstrom
limit 2t_i: 6.000 nm = 60.00 angstrom
1/e decay length, example: 2.529 nm
1/e decay length, thin limit: 1.910 nm
2D-solution lambda, t_s=3 nm: 7.941 nm
2D-solution lambda, t_s=0.05 nm: 6.026 nm
numerical modes, t_s=0.001 nm: 6.001, 3.001, 2.000 nm
no lateral insulator field, t_s=0.01 nm: 0.2982 nm
square root at t_s=0.01 nm: 0.2980 nm
fixed sheet es*ts/ei=1.80 nm: lambda 7.726 nm
equal-capacitance insulator: 0.585 nm, eps 3.9
its exact lambda: 5.938 nm
its square-root lambda: 5.162 nm
lowest-mode centre amplitude: 1.0711 (per unit drain potential)
small-bias barrier response: 30.45 mV/V
barrier lowering, 2D solution: 14.14 meV
barrier lowering, lowest mode: 14.15 meV
barrier lowering, square root: 1.94 meV
leakage factor at 300 K, 2D: 1.73
leakage factor at 300 K, square root: 1.08
leakage factor at 358 K, 2D: 1.58
lambda with added 0.5 nm oxide layers: 8.922 nm
lambda with body permittivity 10: 7.656 nm
source/drain doping (rough): 2.0e+20 cm^-3
source, drain depletion bound: 1.63, 2.58 nm
lowering, same lengths added at zero drain bias too: 6.17 meV
masses normal, transport (rough): 0.92, 0.19 m_e
confinement energy: 45.4 meV
its rise for a 0.3 nm thinner body: 10.7 meV
mode averaged over ground state / centre: 0.9772
barrier top above source edge: 0.362 eV = 14.0 kT
source-drain tunnel / thermal current (WKB): 0.456
mobile sheet density at barrier, lower bound (E_F at source edge): 3.47e+06 cm^-2
mobile screening / k^2 there, lower bound (same E_F): 4.3e-06
gate-drain edge field: 3.33 MV/cm (breakdown rough 5)
on-state density (rough): 1e+13 cm^-2
insulator barrier, mass (rough): 1.5 eV, 0.2 m_e
on-state gate leakage (WKB, rough): 7.5e+00 A/cm^2
tests ok
```
